\section*{Choosing the Wavevector Grid for Linear-Response Hubbard Parameters}

\section{What translation symmetry fixes}

A Hubbard parameter obtained from linear response needs the change of occupation on each site that receives the correction when the energy of one such site is shifted. In a crystal this response depends on the two cells through their separation alone. That fixes its form: plane waves diagonalize it in the cell index, leaving a small matrix in the sites of one primitive cell. The setting treated here is the wavevector grid on which that small matrix is computed. It plays the part of the supercell size.

Let $i=(l,s)$ denote site $s$ in cell $l$ of a ring of $\mathcal N$ cells of length $a$, with $R_l=la$. Occupations $n_i$ are summed over spin, and $\alpha_j$ is an added site energy. Define
\begin{equation}
\chi_{ij}=\frac{dn_i}{d\alpha_j},\qquad \chi_{ls,l's'}=[\chi_{l-l'}]_{ss'},
\end{equation}
the second relation being translation symmetry. Apply a wave $\alpha_{l's'}=e^{iqR_{l'}}\alpha_{s'}$, with $qa$ a multiple of $2\pi/\mathcal N$ so that it closes on the ring. A complex wave is shorthand for its real and imaginary parts, which linear response may treat separately. With $n=l-l'$,
\begin{equation}
\Delta n_{ls}=\sum_{l's'}[\chi_{l-l'}]_{ss'}e^{iqR_{l'}}\alpha_{s'}
=e^{iqR_l}\sum_{s'}\chi_{ss'}(q)\alpha_{s'},\qquad
\chi(q)=\sum_n e^{-iqna}\chi_n .
\end{equation}
Each wavevector responds by itself. Now sum back over $N$ wavevectors $q=2\pi j/(Na)$, where $\mathcal N=NM$ and $M$ is an integer:
\begin{align}
\frac1N\sum_q e^{iqla}\chi(q)
&=\sum_n\chi_n\,\frac1N\sum_{j=0}^{N-1}e^{2\pi ij(l-n)/N}\nonumber\\
&=\sum_{m=0}^{M-1}\chi_{l+mN}. \label{fold}
\end{align}
The inner sum is one when $l-n$ is a multiple of $N$; otherwise it is a geometric series that adds to zero. For $M=1$ one term survives, and
\begin{equation}
\chi_{ls,l's'}=\frac1N\sum_q e^{iq(R_l-R_{l'})}\chi_{ss'}(q). \label{main}
\end{equation}
This is the response of a ring of $N$ cells to a shift of one site. For $M>1$ the right side of (\ref{fold}) is the response when the same site is shifted in every $N$th cell. That is a supercell calculation with periodic images.

\section{The response at one wavevector}

The model is a mean-field insulator with a fixed number of electrons, equal spins and a real Hamiltonian $h$. Its mean-field potential is
\begin{equation}
v_i=\sum_jK_{ij}(n_j-n_j^0),
\end{equation}
where $n^0$ is the unperturbed occupation and $K$ is symmetric and translation invariant. The formulas hold in any consistent energy unit, atomic units included.

First freeze $v$ and call the response $\chi^0$. Write the filled states as $\phi_{vk}(l,s)=N_k^{-1/2}e^{ikR_l}u_{vk,s}$, where $N_k=\mathcal N$ is the number of $k$-points. A unit wave on site $s'$ turns such a state into one of wavevector $k+q$. First-order perturbation theory, restricted to the empty states by the projector $P_c$, gives
\begin{equation}
(h_{k+q}+\gamma P_v-\varepsilon_{vk})\Delta u_{vk}=-P_c|s'\rangle u_{vk,s'} . \label{stern}
\end{equation}
Mixing among filled states can be dropped because its contributions to the density cancel in pairs. For the exact response of a finite ring this needs both partners in the sum, so the $k$ grid must map onto itself when shifted by $q$. The term $\gamma P_v$, with $P_v$ the projector on filled states at $k+q$, does not act on the solution, which lies in the empty space. If $\gamma$ exceeds the width of the filled bands, it keeps the matrix invertible.

The density change has two parts, one with the changed state on the right and one with it on the left. The second involves the wave $-q$. Complex conjugation maps it onto the first with $k\to-k$, so the two sums are equal. With two spins,
\begin{equation}
\chi^0_{ss'}(q)=\frac{4}{N_k}\sum_{vk}u^*_{vk,s}\,\Delta u_{vk,s}.
\end{equation}

Now release the mean field. With $K(q)=\sum_ne^{-iqna}K_n$, the total perturbation is $\alpha+K\Delta n$, hence
\begin{align}
\Delta n&=\chi^0(\alpha+K\Delta n),\nonumber\\
(1-\chi^0K)\Delta n&=\chi^0\alpha,\nonumber\\
\chi(q)&=[1-\chi^0(q)K(q)]^{-1}\chi^0(q).
\end{align}
Self-consistency is thus reached inside the primitive cell. A vanishing determinant of $1-\chi^0K$ would signal an instability of the ground state, where linear response fails.

Because $\chi_n$ is real, $\chi(-q)=\chi(q)^*$, and half of the grid suffices. A metal has partly filled bands, which require further terms, and is not covered.

\section{From responses to Hubbard parameters}

Let $H$ be the sites that receive a Hubbard correction and $L$ the others. Let $E$ be the lowest energy at given occupations of the $H$ sites. Minimizing $E+\sum_{i\in H}\alpha_in_i$ over these occupations gives $\partial E/\partial n_i=-\alpha_i$, so the energy curvature is $-(\chi_{HH})^{-1}$. The curvature without mean-field relaxation is $-(\chi^0_{HH})^{-1}$. Their difference is the interaction part,
\begin{equation}
U=(\chi^0_{HH})^{-1}-(\chi_{HH})^{-1}. \label{U}
\end{equation}
Products of translation-invariant matrices become ordinary products at each $q$, and so do inverses. The on-site parameter is therefore
\begin{equation}
U_s=\frac1N\sum_q\left[\chi^0_{HH}(q)^{-1}-\chi_{HH}(q)^{-1}\right]_{ss}. \label{Uq}
\end{equation}
No supercell matrix has to be inverted.

$U$ is not simply $K_{HH}$, because the sites $L$ respond too. Shift only $H$ sites and set $X=\chi_{LH}\chi_{HH}^{-1}$, so that $\Delta n_L=X\Delta n_H$. The response equation for $H$ is
\begin{equation}
\Delta n_H=\chi^0_{HH}(\alpha+v_H)+\chi^0_{HL}v_L .
\end{equation}
Multiply by $(\chi^0_{HH})^{-1}$, subtract $\alpha=\chi_{HH}^{-1}\Delta n_H$, and set $B=(\chi^0_{HH})^{-1}\chi^0_{HL}$:
\begin{equation}
U\Delta n_H=v_H+Bv_L .
\end{equation}
Inserting $v_H=(K_{HH}+K_{HL}X)\Delta n_H$ and $v_L=(K_{LH}+K_{LL}X)\Delta n_H$ gives
\begin{equation}
U=K_{HH}+K_{HL}X+BK_{LH}+BK_{LL}X. \label{parts}
\end{equation}

Charge conservation constrains $X$. Every column of $\chi$ sums to zero, so the entries of $\chi_{LH}$ in a column sum to minus those of $\chi_{HH}$. Each column of $X$ therefore sums to $-1$: an electron added to one $H$ site, with the other $H$ occupations held fixed, is taken from the $L$ sites.

A useful limit has one $H$ and one $L$ site per cell at $q=0$. A uniform energy shift changes nothing, and charge is conserved, so
\begin{equation}
\chi^0(0)=-c\begin{pmatrix}1&-1\\-1&1\end{pmatrix},\qquad c>0 .
\end{equation}
A transfer $\Delta n_H=-\Delta n_L=x$ produces the potential difference $v_H-v_L=\kappa x$, with $\kappa=K_{HH}-2K_{HL}+K_{LL}$. Then $x=-c(\alpha+\kappa x)$, so $\chi_{HH}=-c/(1+c\kappa)$ and
\begin{equation}
U(0)=-\frac1c+\frac{1+c\kappa}{c}=\kappa .
\end{equation}
The cost of moving charge includes repulsion on the ligand, and $U$ can exceed $K_{HH}$.

The same conservation law sets a limit on the choice of $H$. If $H$ contains all sites, a uniform shift gives no response, both matrices are singular, and (\ref{U}) is undefined.

\section{A four-cell oxide ring}

The example is a chain Ti--O--Zr--O with $a=8.00$~\AA, sites at 0, 1.85, 3.90 and 5.95~\AA, and one orbital per site. The level energies are 3.2, 0, 5.0 and 0~eV. The hopping magnitudes along the chain are 1.4, 1.3, 1.3 and 1.0~eV; the unequal Ti--O values represent an off-centre Ti. The on-site entries of $K$ are 6.0, 7.0, 5.0 and 7.0~eV, and nearest neighbours have 1.5~eV. The oxygen-derived bands are filled and the gap is 3.69~eV. Ti and Zr form $H$.

For $N=4$ the grid is $qa=0,\pi/2,\pi,3\pi/2$, with four $k$-points. The last point is the conjugate of the second. The self-consistent values, in eV$^{-1}$, are:
\begin{center}
\begin{tabular}{ccc}
$qa$ & $\chi_{\rm TiTi}$ & $\chi_{\rm TiZr}$\\
$0$ & $-0.060568$ & $0.003543$\\
$\pi/2$ & $-0.061524$ & $0.002284-0.001023i$\\
$\pi$ & $-0.062409$ & $0.001213$
\end{tabular}
\end{center}
Equation (\ref{main}) then gives the response of one Ti to its own shift:
\begin{equation}
\frac{-0.060568-2(0.061524)-0.062409}{4}=-0.061506\ {\rm eV}^{-1}.
\end{equation}
For Ti in the neighbouring cell the two middle terms cancel, since $\chi_{\rm TiTi}$ is real, leaving $(-0.060568+0.062409)/4=0.000460$~eV$^{-1}$.

The Ti--Zr element within a cell is $[0.003543+2(0.002284)+0.001213]/4=0.002331$~eV$^{-1}$. For Zr in the cell to the left of Ti the phase is $e^{iqa}$, so the imaginary part enters:
\begin{equation}
\frac{0.003543+2(0.001023)-0.001213}{4}=0.001094\ {\rm eV}^{-1}.
\end{equation}

The comparison calculation wrote the ring in real space, shifted one site energy at a time by small positive and negative amounts, diagonalized to self-consistency and took the numerical derivative. It used neither Bloch states nor translation symmetry. For rings of two, three and four cells, all elements of $\chi^0$ and all columns of $\chi$ belonging to Ti and Zr shifts agreed with (\ref{main}) to within $3\times10^{-12}$~eV$^{-1}$.

The Hubbard parameters are 6.458~eV (0.2373~hartree) for Ti and 5.120~eV for Zr, from the direct ring as from (\ref{Uq}). For Ti the four terms of (\ref{parts}) are
\begin{equation}
6.000-1.356-1.421+3.235=6.458\ {\rm eV}.
\end{equation}
The second term shows where the charge comes from. $K$ joins Ti to its two adjacent oxygens with 1.5~eV each, so these supply $1.356/1.5=0.90$ of an electron added to Ti; other oxygens supply the rest. The positive last term, from repulsion on oxygen, lifts $U$ above the on-site kernel of 6.0~eV.

$U$ also has Ti--Zr elements, although $K$ has none: 0.279~eV for the pair 3.90~\AA\ apart and 0.090~eV for the pair 4.10~\AA\ apart. They arise through the oxygens. With equal Ti--O hoppings the chain would have a mirror plane at Ti and the two values would coincide, so in this model their difference comes from the off-centre hopping.

\section{Choosing the grid}

\paragraph{Number of wavevectors.} An $N$-point grid has the image error of an $N$-cell supercell. Applied to the matrix $U$, (\ref{fold}) gives the on-site value as $\sum_mU_{mN}$, where $m\ne0$ are the unwanted images. With the $k$ grid held at 24 points, the results for Ti are:
\begin{center}
\begin{tabular}{ccc}
$N$ & $U_{\rm Ti}$ (eV) & error against $N=24$ (eV)\\
1 & 6.6892 & $2.3\times10^{-1}$\\
2 & 6.4671 & $9.5\times10^{-3}$\\
3 & 6.4579 & $3.4\times10^{-4}$\\
4 & 6.4576 & $1.2\times10^{-5}$
\end{tabular}
\end{center}
Each added cell reduces the error by a factor between 20 and 30. Exponential decay is expected here: with a gap, a finite-range $K$ and invertible responses, $U(q)$ is a smooth analytic function, whose Fourier coefficients fall exponentially. Two wavevectors already bring the error to 0.01~eV. The single point $q=0$ shifts all Ti sites together and does not isolate one of them.

\paragraph{The $k$ grid.} Choose the number of $k$-points along each direction as a multiple of the number of wavevectors, so that $k+q$ stays on the grid. The multiple $M$ is the $k$ sampling of the equivalent supercell. For a two-cell supercell with $M=6$, the 12-point $k$ grid reproduced the direct calculation, in which every second cell of a 12-cell ring was shifted, to $2\times10^{-12}$~eV$^{-1}$. Using 2 $k$-points instead changed $\chi$ by up to $3.2\times10^{-4}$~eV$^{-1}$. Converge the two grids separately.

\paragraph{Origin of the grid.} To reproduce a periodic supercell, the wavevector grid must contain $q=0$. Moving every point by $\pi/(Na)$ multiplies the image $m$ in (\ref{fold}) by
\begin{equation}
e^{i\pi l/N}e^{-i\pi(l+mN)/N}=(-1)^m .
\end{equation}
Responses that cross the supercell boundary once then change sign. In the two-cell case the largest error was 0.042~eV$^{-1}$, two thirds of the size of the on-site Ti response. It is this large because the oxygen to the left of Ti belongs to the next cell: a near neighbour, not a remote image, can take the wrong sign. The on-site $U$ is a weak indicator of the change, because its leading image error merely reverses sign: for two cells and 24 $k$-points $U_{\rm Ti}$ moves from 6.467 to 6.448~eV, equally far on either side of the converged 6.458~eV.

\paragraph{Phase convention.} Equation (\ref{main}) uses cell origins. If a code attaches phases to the site positions $\tau_s$, its matrix is
\begin{equation}
\tilde\chi_{ss'}(q)=e^{-iq(\tau_s-\tau_{s'})}\chi_{ss'}(q),
\end{equation}
and the phase sum must use $R_l+\tau_s-R_{l'}-\tau_{s'}$. Mixing the conventions in the example gave errors of up to 0.0013~eV$^{-1}$ among the Ti and Zr elements when $qa$ was taken between $-\pi$ and $\pi$, and up to 0.00165~eV$^{-1}$ when it was taken between 0 and $2\pi$; the site phase is not periodic in $q$, so the size of the error depends on that choice. In both cases the largest falls on a distant Ti--Zr pair whose true response is below 0.0001~eV$^{-1}$. On-site values from (\ref{Uq}) do not reveal the mistake: $\tilde\chi=D\chi D^\dagger$ with $D$ diagonal and unitary, so the diagonal of the inverse is unchanged. Elements between equivalent sites in different cells do not reveal it either, because their extra phase is one. Check an element between two different sites of the primitive cell, such as Ti--Zr.

\paragraph{Choice of sites.} Leave some responding sites outside $H$. The smallest singular value of $\chi^0$ in the four-cell ring was $1.4\times10^{-15}$~eV$^{-1}$ with all sites and 0.048~eV$^{-1}$ with Ti and Zr alone.

\paragraph{Size of a direct perturbation.} When a supercell calculation serves as a cross-check, shifts of $\pm0.10$~eV are small enough here: the central difference for Ti deviates from the linear response by a relative $6\times10^{-6}$. A smaller gap would call for a new check.

\section{How far the numbers carry to real oxides}

The parameters are rough values in the regime of layered titanate--zirconate oxides. Two perovskite cells do measure about 8~\AA, and the model gap lies between those of strontium titanate, roughly 3~eV, and strontium zirconate, which is larger. The kernel entries are assumed, so 6.46~eV is not a prediction for Ti. A linear-response value for Ti $3d$ also depends on the orbitals used to define the occupation.

The assumption that matters most, among those sized, is the isolated chain. Attaching one side oxygen to each cation, with a coupling averaged over the lateral wavevector, changes $U$ by $-0.79$~eV for Ti and $-0.43$~eV for Zr. This understates the effect. In a planar lattice each cation has two lateral oxygen neighbours; with lateral hoppings of 1.2~eV for Ti and 1.3~eV for Zr and the same kernel entries, the reduction is 1.67~eV for Ti and 1.39~eV for Zr. With four lateral neighbours, as in a perovskite, it is about 2.2 and 1.9~eV. In all these cases $U$ lies below the on-site kernel, so the excess of $U$ over $K_{HH}$ found above belongs to the isolated chain. A Coulomb tail out to 40~\AA, with an assumed permittivity of 5, adds 0.29 and 0.24~eV. A second equivalent $\pi$ channel changes the values by $-0.11$ and $-0.06$~eV. Each change was made alone, and they need not add. Thermal excitation is negligible: at 400~K, $\exp(-E_{\rm gap}/2k_BT)$ is about $5\times10^{-24}$. Spin polarization, the remaining orbitals and lattice relaxation are left out.

The equality between grid and supercell does not depend on these values, but the speed of convergence does. A real polar crystal has long-range dipole fields, which make the response near $q=0$ depend on direction and can slow the convergence; the table above is no guide there. A defect, an interface or a disordered alloy breaks the translation symmetry on which (\ref{main}) rests, and the inequivalent sites must then be perturbed in a cell that contains them. The full numerical output follows.

\section*{Table of computed values}
\begin{verbatim}
cell length 8.00 A; positions Ti,O,Zr,O [0.   1.85 3.9  5.95] A
site levels Ti,O,Zr,O [3.2, 0.0, 5.0, 0.0] eV
hops Ti-O,O-Zr,Zr-O,O-Ti [1.4, 1.3, 1.3, 1.0] eV
kernel on site [6.0, 7.0, 5.0, 7.0] eV; nearest 1.50 eV
band gap 3.6932 eV
ring of 2 cells: max error chi0 2.8e-12, chi 1.7e-12 1/eV
ring of 3 cells: max error chi0 2.8e-12, chi 1.4e-12 1/eV
ring of 4 cells: max error chi0 2.8e-12, chi 1.0e-12 1/eV
half q grid (3 of 4 points): max error 1.0e-12 1/eV
four-cell ring, length 32.0 A, responses in 1/eV:
 q*a=0.0000: chi0 TiTi -0.101494; chi TiTi -0.060568, ZrZr -0.038492, TiZr 0.003543+0.000000i
 q*a=1.5708: chi0 TiTi -0.101861; chi TiTi -0.061524, ZrZr -0.039205, TiZr 0.002284-0.001023i
 q*a=3.1416: chi0 TiTi -0.102220; chi TiTi -0.062409, ZrZr -0.039868, TiZr 0.001213-0.000000i
 rebuilt chi: TiTi -0.061506, ZrZr -0.039193, Ti-Ti next cell 0.000460
 rebuilt chi: Ti-Zr same cell 0.002331, Ti-Zr of cell to the left 0.001094
 direct chi: TiTi -0.061506, ZrZr -0.039193, Ti-Zr same cell 0.002331
 rebuilt chi0: TiTi -0.101859, ZrZr -0.049004
smallest singular value of chi0: all sites 1.4e-15, Ti and Zr 0.0483 1/eV
U from q inversions: Ti 6.45766 eV = 0.23731 hartree, Zr 5.12004 eV
U from direct ring:  Ti 6.45766 eV, Zr 5.12004 eV
intersite Ti-Zr: 0.27935 eV at 3.90 A, 0.08974 eV at 4.10 A
Ti parts K_HH, K_HL X, B K_LH, B K_LL X: 6.00000, -1.35624, -1.42078, 3.23468 eV
error from mixed phase conventions: 0.001262 1/eV
two-cell supercell, 12 k-points: max error 1.7e-12, folding 8.9e-13 1/eV
same with shifted q grid: error 4.15e-02 1/eV; with only 2 k-points: 3.16e-04
supercell size at 24 k-points; 24-cell U: Ti 6.457598, Zr 5.119992 eV
 1 cells: U Ti 6.689218 eV, error 2.3e-01 eV
 2 cells: U Ti 6.467131 eV, error 9.5e-03 eV
 3 cells: U Ti 6.457941 eV, error 3.4e-04 eV
 4 cells: U Ti 6.457610 eV, error 1.2e-05 eV
 6 cells: U Ti 6.457598 eV, error 1.4e-08 eV
neglected effects, change of U (Ti, Zr) in eV:
 Coulomb tail to 40 A, permittivity 5.0: +0.2855, +0.2405
 second pi channel: -0.1106, -0.0616
 side oxygens, rms coupling 1.697 and 1.838 eV: -0.7901, -0.4260
 thermal factor exp(-gap/2kT) at 400 K: 5.4e-24
 central difference with alpha = 0.10 eV: relative error 5.8e-06
\end{verbatim}
